# Exciton momentum settings and the magic angle of a GaAs microcavity

## The decision: which exciton momenta to compute

A Bethe-Salpeter calculation can be run at zero centre-of-mass momentum \(Q\) of the electron-hole pair, or repeated at finite \(Q\) to obtain the exciton dispersion. Finite-\(Q\) runs are expensive. If the excitons are to feed a model of a planar microcavity, the question is whether these runs are needed to predict the magic pump angle, at which two pump polaritons convert into a signal at zero in-plane momentum and an idler at twice the pump momentum.

For the GaAs example below, at zero detuning, one calculation at \(Q=0\) suffices as far as the exciton's kinetic energy is concerned: a finite exciton mass moves the angle by less than 0.01 degrees. A 10 percent error in the exciton-photon splitting moves it by about 0.7 degrees. Effort is therefore better spent on the oscillator strength than on the exciton band.

## The model and the matching condition

Take one cavity photon of energy \(E_C(k)\), one exciton of energy \(E_X\) independent of \(k\), and a real coupling \(g\). Here \(k\) is the in-plane wavevector. Counter-rotating terms, losses and interactions are left out at first. The exciton energy must not already contain the coupling to the cavity mode, which the matrix adds:

\[
H(k)=\begin{pmatrix}E_C(k)&g\\ g&E_X\end{pmatrix},\qquad \Omega=2g .
\]

With this convention \(\Omega\) is the full splitting at resonance. The eigenvalues obey \((E-E_X)(E-E_C)=g^2\). Measure the lower branch by its depth \(y\) below the exciton, \(E=E_X-y\), and define \(D=E_C-E_X\). Then \((-y)(-y-D)=g^2\), or

\[
y(y+D)=g^2 .
\]

The lower branch is the positive solution. With \(S=\sqrt{D^2+\Omega^2}\),

\[
y=\frac{S-D}{2}=\frac{S^2-D^2}{2(S+D)}=\frac{2g^2}{S+D}.
\]

The last form is the one to evaluate when \(D\) is large and positive, because it does not subtract two nearly equal numbers.

Two pump polaritons carry momentum \(2k\). If the signal has momentum zero, the idler has \(2k\). Energy conservation requires \(2E(k)=E(0)+E(2k)\), so the function to be brought to zero is

\[
F(k)=E(0)+E(2k)-2E(k)=2y(k)-y(0)-y(2k).
\]

This condition permits the conversion; it gives neither its rate nor its threshold. Other signal momenta may also satisfy energy conservation, but here the signal is fixed at zero.

\(F\) is a second difference of the branch about \(k\). If the branch were strictly convex from 0 to \(2k\), \(F\) would be positive. A bare parabolic photon therefore has no magic angle. The coupling supplies one by bending the branch over towards the exciton.

## A closed result for a parabolic photon

Let \(\delta=E_C(0)-E_X\) be the detuning. For small in-plane momentum the photon has kinetic energy

\[
x=\frac{\hbar^2k^2}{2m_c},\qquad m_c=\frac{n^2E_C(0)}{c^2},
\]

where \(n\) is an effective index. Label the pump and idler quantities by \(p\) and \(i\). Doubling the momentum quadruples the kinetic energy, so \(D_p=\delta+x\) and \(D_i=\delta+4x\). Write \(R=\sqrt{\delta^2+\Omega^2}\) for the polariton splitting at \(k=0\). Inserting \(y=(S-D)/2\) gives

\[
F=(S_p-\delta-x)-\frac{R-\delta}{2}-\frac{S_i-\delta-4x}{2}
= x+S_p-\frac{R+S_i}{2}.
\]

The detuning terms cancel, and \(F=0\) becomes

\[
2x-R+2S_p=S_i .
\]

To remove \(S_i\), square both sides, using

\[
S_p^2=R^2+2\delta x+x^2,\qquad S_i^2=R^2+8\delta x+16x^2 .
\]

The left side squared is

\[
(2x-R)^2+4(2x-R)S_p+4S_p^2
=5R^2-4xR+8x^2+8\delta x+4(2x-R)S_p .
\]

Subtracting \(S_i^2\) and dividing by 4 leaves

\[
R^2-xR-2x^2-(R-2x)S_p=0 .
\]

The first three terms equal \((R-2x)(R+x)\), so

\[
(R-2x)(R+x-S_p)=0 .
\]

If the second factor vanishes, squaring \(S_p=R+x\) gives \(2\delta x=2Rx\). Since \(R>\delta\) for nonzero coupling, this means \(x=0\), the trivial case in which nothing moves. The first factor gives

\[
\boxed{\frac{\hbar^2k_p^2}{2m_c}=\frac12\sqrt{\delta^2+\Omega^2}}
\]

Squaring could have introduced a false root, so the sign must be checked. At \(x=R/2\) the left side of the unsquared equation is \(2S_p\), which is positive, as \(S_i\) must be. The root is genuine, and \(S_i=2S_p\). Within this model there is one nonzero magic wavevector for every detuning: there the photon's kinetic energy is half the polariton splitting at \(k=0\).

## From wavevector to angle

The in-plane wavevector is conserved at the surface, so a pump arriving from air at angle \(\theta\) obeys

\[
\sin\theta=\frac{\hbar c\,k_p}{E(k_p)} .
\]

Solving the boxed result for the wavevector gives \(\hbar c\,k_p=n\sqrt{E_C(0)R}\). Since \(R\) is much smaller than the optical energies, to leading order

\[
\sin\theta\simeq n\sqrt{\frac{R}{E_X}} .
\]

This formula shows what the calculation must supply.

**Detuning.** At fixed \(\Omega\), \(R\) is smallest at \(\delta=0\), where \(R\simeq\Omega+\delta^2/(2\Omega)\). For a cavity near resonance, a small detuning error therefore enters this formula in second order; away from resonance it enters in first order, since \(dR/d\delta=\delta/R\). A Bethe-Salpeter exciton energy may nevertheless be wrong by far more than \(\Omega\), which is only a few meV. It is then better to enter the detuning of the actual cavity as a parameter than to subtract a computed exciton energy from a cavity energy.

**Splitting.** At \(\delta=0\), differentiating \(\sin\theta\propto\sqrt\Omega\) gives

\[
d\theta=\frac12\tan\theta\,\frac{d\Omega}{\Omega}.
\]

The coupling is proportional to the transition dipole and the oscillator strength to its square, so at fixed cavity field \(\Omega\) scales as the square root of the oscillator strength. A 10 percent error in that strength is about a 5 percent error in \(\Omega\).

**Large detuning.** For \(|\delta|\gg\Omega\), the kinetic energy tends to \(|\delta|/2\) on both sides, but the physics differs. At large negative detuning, signal and pump are mainly photons and the idler is mainly an exciton. At large positive detuning all three are mainly excitons, with depths near \(g^2/D\). Since \(D_0=\delta\), \(D_p=3\delta/2\) and \(D_i=3\delta\), the condition reads \(2/(3/2)=1+1/3\), which holds. All the depths are then small, however, and once they are comparable with the linewidth the root no longer selects a sharp angle.

## Root-finding with the full cavity dispersion

The photon of a planar cavity is not strictly parabolic. In the effective-index model

\[
E_C(k)^2=E_C(0)^2+\left(\frac{\hbar ck}{n}\right)^2 .
\]

A nonzero root still exists. Near zero, \(E(k)\simeq E(0)+\tfrac12E''(0)k^2\), hence

\[
F\simeq\tfrac12E''(0)(4-2)k^2=E''(0)k^2>0 .
\]

At large \(k\) the photon moves far above the exciton, \(y(k)\) and \(y(2k)\) vanish, and \(F\to-y(0)<0\). By continuity \(F\) crosses zero.

Newton's method needs the slope of the branch. Differentiating \(y(y+D)=g^2\) gives \((2y+D)\,dy+y\,dD=0\). Since \(2y+D=S\),

\[
\frac{dE}{dk}=-\frac{dy}{dk}=\frac{y}{S}\frac{dE_C}{dk}
=|C|^2\frac{dE_C}{dk},\qquad
|C|^2=\frac12\left(1-\frac DS\right).
\]

\(|C|^2\) is the photon fraction. To see this, write the first row of the eigenvalue equation as \((y+D)C=-gX\), with \(X\) the exciton amplitude. Then \(|C|^2/|X|^2=g^2/(y+D)^2=y/(y+D)\), and normalization gives \(|C|^2=y/S\). The remaining derivatives are

\[
\frac{dE_C}{dk}=\frac{(\hbar c/n)^2k}{E_C},\qquad
F'(k)=2\,[E'(2k)-E'(k)] .
\]

The search runs as follows:

1. Compute the parabolic root \(k_a=n\sqrt{E_C(0)R}/(\hbar c)\).
2. Confirm that \(F(k_a/2)>0\) and \(F(2k_a)<0\). The lower limit keeps the search away from the trivial root.
3. Start at the midpoint and replace \(k\) by \(k-F/F'\), updating the bracket from the sign of \(F\).
4. If a step leaves the bracket, bisect instead. Stop when the relative Newton step is below the chosen tolerance.

Uniqueness can be examined without a scan. Eliminating \(k\) from the photon energies gives

\[
E_C(2k)^2-4E_C(k)^2+3E_C(0)^2=0 .
\]

Substitute \(E_C=E_X+g^2/y-y\) and \(y_i=2y_p-y_0\), where \(y_0=y(0)\). After the denominators are cleared, this is a polynomial in \(y_p\). Because \(y_i>0\) and the depth falls with \(k\), every nonzero solution lies in \(y_0/2<y_p<y_0\). For the example's parameters and detunings of −7, −3.5, 0, 3.5 and 7 meV, one polynomial root lay in this interval in each case, and its wavevector agreed with the Newton result to within one part in \(10^8\).

## A GaAs example

Take rough typical values for a GaAs quantum-well cavity at 10 K: \(E_X=1530\) meV, \(\Omega=7\) meV, \(n=3.4\), and zero detuning. With \(\hbar c=197.327\) meV µm, the starting estimate is

\[
k_a=\frac{3.4\sqrt{1530\times7}}{197.327}=1.783\ \text{µm}^{-1}.
\]

The Newton search starts at \(1.25k_a\), where \(F=-0.63\) meV. After one step \(|F|\) is \(4.5\times10^{-4}\) meV, and after two it is \(4\times10^{-8}\) meV. The root is \(k_p=1.7823\) µm⁻¹.

The signal, pump and idler energies are 1526.500, 1527.835 and 1529.170 meV. Signal and idler together carry 3055.670 meV, equal to twice the pump energy. The pump angle follows from

\[
\sin\theta=\frac{197.327\times1.7823}{1527.835}=0.2302,
\qquad \theta=13.3^\circ .
\]

The pump wavelength in vacuum is 811.5 nm. The idler leaves at 27.4 degrees, so it too can radiate into air.

The true root lies 0.05 percent below the parabolic one. Expanding the square root in \(E_C\) shows why: the leading correction to the photon energy is \(-x^2/[2E_C(0)]\) at the pump and 16 times that at the idler. Weighted by the photon fractions, the change in the mismatch is

\[
\Delta F=-\frac{x^2}{E_C(0)}\left(8|C_i|^2-|C_p|^2\right).
\]

At zero detuning \(x=g\), so \(D_p=g\), \(S_p=\sqrt5\,g\), \(D_i=4g\) and \(S_i=2\sqrt5\,g\). The photon fractions are 0.276 for the pump and 0.053 for the idler. The bracket is positive, \(F\) falls, and the root moves down.

At detunings of −7 and +7 meV the angle is 15.9 degrees in both cases, against 13.3 degrees at resonance. The near symmetry follows from \(R\), which depends on \(\delta^2\).

The inflection point of the branch is not a substitute for the root. It satisfies \(E''(k)=0\), a local condition, whereas phase matching compares three separated points. Here the inflection lies at 1.580 µm⁻¹, or 11.8 degrees, which is 1.5 degrees below the magic angle.

## When finite-momentum excitons matter

A small change \(\Delta F\) in the mismatch moves the root by \(\Delta\theta\simeq-\Delta F/(dF/d\theta)\). In the example \(dF/d\theta=-0.176\) meV per degree, so a positive \(\Delta F\) raises the angle.

Give the exciton a mass \(M=0.3\) electron masses. The photon mass is \(3.46\times10^{-5}\) electron masses and the photon's kinetic energy at the pump is about 3.5 meV. The exciton's kinetic energy at the same momentum is smaller by the mass ratio:

\[
e=3.5\times\frac{3.46\times10^{-5}}{0.3}=4.0\times10^{-4}\ \text{meV}.
\]

The polariton feels this energy in proportion to its exciton fraction, \(|X|^2=1-|C|^2\), which is 0.724 for the pump and 0.947 for the idler. The idler has kinetic energy \(4e\), so

\[
\Delta F=4e|X_i|^2-2e|X_p|^2=9.5\times10^{-4}\ \text{meV}.
\]

Division by 0.176 gives 0.005 degrees, in agreement with the full root search. The in-plane mass of a heavy-hole exciton can be smaller than assumed here; with \(M=0.18\) electron masses the shift is 0.009 degrees, still negligible. These values are for zero detuning. At positive detuning the depths shrink and the mass matters more: for \(M=0.3\) and \(0.18\) the shift is 0.03 and 0.05 degrees at +7 meV, 0.10 and 0.17 degrees at +14 meV, and 0.4 and 0.7 degrees at +25 meV. At −7 meV it is smaller than at resonance.

This estimate covers a quadratic exciton band. Long-range electron-hole exchange in a thin layer can add a term linear in \(Q\), which is not included here. If its energy is \(e_1\) at the pump momentum, it is \(2e_1\) at the idler, and the same argument gives \(\Delta F=2e_1(|X_i|^2-|X_p|^2)=0.45e_1\). To move the angle by 0.1 degree, \(e_1\) must be about 0.04 meV. Finite-\(Q\) work is warranted if a term of that size is expected and 0.1 degree matters.

A uniform momentum grid is a poor tool for this range. With a lattice period of 0.6 nm and 100 divisions, its smallest nonzero momentum is \(2\pi/(60\ \text{nm})\simeq105\) µm⁻¹, almost sixty times \(k_p\). The exciton mass should be extracted from a fit and inserted analytically.

The mass also creates a second root. Far beyond the photon region the lower branch is \(E_X+\hbar^2k^2/(2M)\), so

\[
F\simeq-y(0)+(4-2)\frac{\hbar^2k^2}{2M}
=-y(0)+\frac{\hbar^2k^2}{M},\qquad
k\simeq\frac{\sqrt{My(0)}}{\hbar}.
\]

In the example this root is at 117 µm⁻¹. Light in air at the pump energy reaches only 7.74 µm⁻¹, so no external beam angle corresponds to it. A search over a coarse exciton grid could return this root; the bracket around \(k_a\) excludes it.

## Larger corrections and the real device

**More than one exciton.** A light-hole exciton 12 meV higher, with one third of the oscillator strength, raises the angle by 0.07 degrees when the other parameters are held fixed. The shift grows as the offset shrinks. A GaAs well with 30 percent aluminium barriers and its exciton at 1530 meV is about 15 nm wide, with an offset nearer 8 meV, for which the shift is 0.13 degrees; at 6 meV it is 0.19 degrees. Retaining this second \(Q=0\) exciton matters more here than the mass of the first.

**Interactions.** In mean field, a contact interaction \(V\) shifts a pump boson by \(VN_p\) when \(N_p\) is large. A boson in a different mode is shifted by \(2VN_p\), because direct and exchange terms both contribute. Let \(U\) be \(V\) times the number of excitons in the pump. The pump polariton then shifts by \(U|X_p|^2\), and signal and idler by \(2U|X_s|^2\) and \(2U|X_i|^2\). Energy conservation becomes

\[
F+2U\left(|X_s|^2+|X_i|^2-|X_p|^2\right)=0 .
\]

At zero detuning \(|X_s|^2=0.5\), and the bracket is 0.724. For \(U=0.1\) meV the added term is 0.145 meV, which the linear estimate converts to 0.82 degrees; solving the shifted equation gives 0.79 degrees. Loss of oscillator strength at high density is not included. By the same linear estimate, keeping this shift below 0.1 degree requires \(U\) below about 0.012 meV. Parametric oscillation does not occur at so small a \(U\). The same interaction couples signal and idler with strength \(U|X_s||X_i|\), which must reach half the linewidth when the two linewidths are equal. For a full width of 0.3 meV this needs \(U\simeq0.22\) meV, a shift of about 1.6 degrees; for 0.1 meV it needs \(U\simeq0.07\) meV, a shift of about 0.6 degrees. The low-density angle therefore applies to weak pumping, not to operation at threshold.

**Linewidth.** If an energy mismatch of 0.3 meV is tolerated, the linear estimate gives a window of ±1.7 degrees around the root; with the curvature of \(F\) included it runs from 11.4 to 14.9 degrees. The inflection angle lies inside it, so with this linewidth energy conservation alone does not rule out pumping there. Angles below about 4.3 degrees meet the same tolerance, but only because pump, signal and idler nearly coincide there. The window is comparable with or wider than each correction listed here, which limits the value of further digits.

**The real device.** The chosen parameters are in the range of GaAs-based cavities; a 7 meV splitting generally calls for several quantum wells. Pump angles of roughly 10 to 20 degrees are typical of parametric scattering in such structures, and the model's 13.3 degrees falls among them. Real mirrors break the assumption of one constant index: light penetrates them, and the two polarizations see different phases. A 3 percent rise in \(n\), taken as a rough measure of this uncertainty, raises the angle by 0.41 degrees. Warming from 10 to 50 K lowers the exciton by about 5.1 meV in a rough gap model of Varshni form. With the cavity energy and \(\Omega\) held fixed, the angle rises by 1.6 degrees. This is best read as an upper estimate, because the Varshni form tends to overstate the shift of GaAs at low temperature: a drop of about 2.8 meV would raise the angle by only 0.5 degrees. At 50 K the thermal energy is 4.3 meV, no longer small beside the assumed 10 meV binding energy, so broadening and ionization, both omitted, may matter as well.

For a cavity in this regime, with a detuning that is negative or no more than about \(\Omega\) positive, the guidance is to compute the bright excitons at \(Q=0\), converge their oscillator strengths, and take the detuning and effective index from the device. The numerical output gives the remaining values for the detuning series.

## Values computed for the example and the checks

```
Exciton energy: 1530.0 meV
Rabi splitting: 7.0 meV; detuning: 0 meV
Effective index: 3.40
hbar*c: 197.3270 meV um
Cavity photon mass: 3.461e-05 electron masses
Parabolic root: 1.783147 1/um
Newton history: k (1/um), mismatch F (meV)
  0: 2.228933929  -6.321e-01
  1: 1.782619503  -4.483e-04
  2: 1.782284576  -4.209e-08
  3: 1.782284545  -8.882e-16
Magic wavevector: 1.782285 1/um
Signal energy: 1526.5000 meV
Pump energy: 1527.8348 meV
Idler energy: 1529.1697 meV
Pump vacuum wavelength: 811.50 nm
Magic pump angle: 13.308 deg
Idler angle: 27.386 deg
Inflection wavevector: 1.5803 1/um
Inflection angle: 11.779 deg
Detuning (meV), parabolic k, true k (1/um), angle (deg)
  -7.0  2.11567  2.11618  15.888
  -3.5  1.88329  1.88307  14.087
  +0.0  1.78315  1.78228  13.308
  +3.5  1.88760  1.88593  14.090
  +7.0  2.12538  2.12251  15.897
Exciton mass used: 0.30 electron masses
Second root with exciton mass: 117.33 1/um
Air light-cone edge at pump energy: 7.743 1/um
Angle change, exciton mass: +0.00536 deg
Light-hole offset: 12.0 meV
Angle change, light hole: +0.069 deg
Angle change, index +3 percent: +0.407 deg
Exciton drop, 10 to 50 K: 5.143 meV
Angle change, warming: +1.581 deg
Pump interaction parameter U: 0.10 meV
Angle change, interaction: +0.789 deg
Mismatch slope at root: -0.1762 meV/deg
Linewidth: 0.30 meV
Angle tolerance from linewidth: +/-1.702 deg
Thermal energy at 10 K: 0.862 meV
Thermal energy at 50 K: 4.309 meV
Exciton binding energy used: 10.0 meV
```
